# Thermal smearing and the product ρ0λ of a free-electron metal

## Definitions and conventions

The metal has one parabolic, isotropic band, with energy $E=\hbar^2k^2/2m$ measured from its bottom and speed $v=\hbar k/m$. Here $k$ is the wave number, $k_B$ is Boltzmann's constant and $e>0$ is the elementary charge. The occupation in equilibrium is
$$f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1},$$
with chemical potential $\mu$. A prime on $f$ means $d/dE$.

Counting both spins, a volume element $d^3k$ holds $d^3k/4\pi^3$ states per unit volume. A shell of radius $k$ therefore holds $k^2dk/\pi^2$, and since $dE=(\hbar^2k/m)\,dk$ the density of states is
$$g(E)=\frac{k^2}{\pi^2}\frac{dk}{dE}=\frac{mk}{\pi^2\hbar^2}.$$
The electron density is $n=\int_0^\infty g f\,dE$. At zero temperature the states are filled up to $k_F=(3\pi^2n)^{1/3}$, with Fermi energy $E_F=\hbar^2k_F^2/2m$ and Fermi speed $v_F=\hbar k_F/m$. The symbol $E_F$ always denotes this zero-temperature value, and
$$x=\frac{k_BT}{E_F}.$$

The mean free path is $\lambda=v\tau$, where $\tau$ is the relaxation time. The bulk resistivity at temperature $T$ is $\rho_0=1/\sigma$.

The product $\rho_0\lambda$ is used to rank metals for narrow wires. If boundaries at a distance of order $d$ add a scattering rate $Cv/d$ to the bulk rate $v/\lambda$, the resistivity changes from $\rho_0$ to $\rho_0\lambda(1/\lambda+C/d)=\rho_0+C\rho_0\lambda/d$. At equal $C$ and $d$, the metal with the smaller $\rho_0\lambda$ has the smaller size contribution. For real boundaries $C$ can itself depend on $d/\lambda$, so the ranking is then a guide and not an exact rule.

## Theorem

**Assumptions.** (a) The band is as above. (b) Transport follows the Boltzmann equation in the relaxation-time approximation, to first order in the field. (c) $\lambda$ is independent of energy and direction. (d) $n$ is the same at all temperatures compared.

**Statement.** For $x\ll1$,
$$\frac{\rho_0\lambda(T)}{\rho_0\lambda(0)}=1+\frac{\pi^2}{12}x^2+\frac{7\pi^4}{360}x^4+O(x^6),\qquad \rho_0\lambda(0)=\frac{(3\pi^2)^{1/3}\hbar}{e^2n^{2/3}}.$$

The mean free path may itself depend on temperature, because $\sigma/\lambda$ will turn out not to contain it. The theorem concerns the product, and not the change of $\rho_0$ that comes from $\lambda(T)$.

## Lemma 1: the conductivity per mean free path

$$\frac{\sigma}{\lambda}=A\,k_BT\ln\!\left(1+e^{\mu/k_BT}\right),\qquad A=\frac{2me^2}{3\pi^2\hbar^3}.$$

**Proof.** A field $F$ along $x$ exerts the force $-eF$ on an electron. In the steady state the drift in $k$-space balances relaxation:
$$-\frac{eF}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{\delta f}{\tau}.$$
Since $\partial f/\partial k_x=\hbar v_xf'$, this gives $\delta f=eF\tau v_xf'$. The current density is $j=-e\int(d^3k/4\pi^3)\,v_x\,\delta f$, so $\sigma=j/F$ is
$$\sigma=e^2\int\frac{d^3k}{4\pi^3}\,v_x^2\,\tau\,(-f').$$
Put $\tau=\lambda/v$. The average of $v_x^2$ over directions is $v^2/3$, and $d^3k/4\pi^3$ becomes $g\,dE$:
$$\frac{\sigma}{\lambda}=\frac{e^2}{3}\int_0^\infty g\,v\,(-f')\,dE.$$
The product of density of states and speed is linear in energy:
$$g v=\frac{mk}{\pi^2\hbar^2}\,\frac{\hbar k}{m}=\frac{k^2}{\pi^2\hbar}=\frac{2mE}{\pi^2\hbar^3}.$$
Hence $\sigma/\lambda=A\int_0^\infty E(-f')\,dE$. In the integration by parts the boundary term $-Ef$ vanishes at both ends, which leaves
$$\frac{\sigma}{\lambda}=A\int_0^\infty f\,dE.$$
An antiderivative of $f$ is $-k_BT\ln(1+e^{(\mu-E)/k_BT})$. It tends to zero for $E\to\infty$, and minus its value at $E=0$ is the stated result. $\square$

Taking $e^{\mu/k_BT}$ out of the logarithm gives
$$\frac{\sigma}{\lambda}=A\left[\mu+k_BT\ln\!\left(1+e^{-\mu/k_BT}\right)\right].\tag{1}$$
In a degenerate metal the second term is exponentially small. At $T=0$ it vanishes and $\mu=E_F$, so
$$\frac{\sigma}{\lambda}=\frac{2me^2}{3\pi^2\hbar^3}\,\frac{\hbar^2k_F^2}{2m}=\frac{e^2k_F^2}{3\pi^2\hbar}.$$
Inverting this and inserting $k_F^2=(3\pi^2n)^{2/3}$ gives the $\rho_0\lambda(0)$ of the theorem. The mass has cancelled.

## Lemma 2: the chemical potential at fixed density

$$\frac{E_F}{\mu}=1+\frac{\pi^2}{12}x^2+\frac{7\pi^4}{360}x^4+O(x^6).$$

**Proof.** Because $g\propto\sqrt E$, equal densities at $T$ and at zero temperature mean
$$\int_0^\infty\sqrt E\,f\,dE=\int_0^{E_F}\sqrt E\,dE=\tfrac23E_F^{3/2}.$$
Integrating the left side by parts and multiplying by $3/2$ gives
$$E_F^{3/2}=\int_0^\infty E^{3/2}(-f')\,dE.$$

Set $E=\mu+k_BTz$ and $t=k_BT/\mu$. Then $-f'\,dE=h(z)\,dz$ with $h(z)=1/[4\cosh^2(z/2)]$, an even function that decays as $e^{-|z|}$. The lower limit $z=-1/t$ can be moved to $-\infty$ at exponentially small cost. For $|z|<1/2t$ the binomial series of $(1+tz)^{3/2}$ may be cut after the fifth power with an error of order $t^6z^6$, and larger $|z|$ again contribute exponentially little. Odd powers integrate to zero.

The even moments follow from $h=-\frac{d}{dz}\frac{1}{e^z+1}$, one integration by parts, and the expansion of $1/(e^z+1)$ in powers of $e^{-z}$:
$$\int_{-\infty}^{\infty}z^{2j}h\,dz=4j\int_0^\infty\frac{z^{2j-1}}{e^z+1}dz=2(2j)!\sum_{l=1}^\infty\frac{(-1)^{l+1}}{l^{2j}}.$$
The sum is $(1-2^{1-2j})\sum_l l^{-2j}$. It equals $\frac12\cdot\frac{\pi^2}{6}=\frac{\pi^2}{12}$ for $j=1$ and $\frac78\cdot\frac{\pi^4}{90}=\frac{7\pi^4}{720}$ for $j=2$. The second moment is thus $\pi^2/3$ and the fourth is $7\pi^4/15$.

The binomial coefficients of $(1+tz)^{3/2}$ at second and fourth order are $3/8$ and $3/128$. Therefore
$$\left(\frac{E_F}{\mu}\right)^{3/2}=1+\frac{\pi^2}{8}t^2+\frac{7\pi^4}{640}t^4+O(t^6).\tag{2}$$
Raise this to the power $2/3$ with $(1+u)^{2/3}=1+\frac23u-\frac19u^2+\dots$ and write $y=E_F/\mu$:
$$y=1+\frac{\pi^2}{12}t^2+\left(\frac{7}{960}-\frac{1}{576}\right)\pi^4t^4+\dots=1+\frac{\pi^2}{12}t^2+\frac{\pi^4}{180}t^4+\dots$$
Finally $t=xy$, so $t^2=x^2(1+\frac{\pi^2}{6}x^2+\dots)$. The coefficient of $x^4$ becomes
$$\pi^4\left(\frac1{72}+\frac1{180}\right)=\frac{7\pi^4}{360}.\qquad\square$$

The reciprocal of this series is $\mu=E_F\left[1-\frac{\pi^2}{12}x^2-\frac{\pi^4}{80}x^4-\dots\right]$, since $\frac1{144}-\frac7{360}=-\frac1{80}$.

## Proof of the theorem

At zero temperature $\sigma/\lambda=AE_F$. Dividing this by equation (1) gives
$$\frac{\rho_0\lambda(T)}{\rho_0\lambda(0)}=\frac{E_F}{k_BT\ln(1+e^{\mu/k_BT})}=\frac{E_F}{\mu}\left[1+O\!\left(x\,e^{-\mu/k_BT}\right)\right].\tag{3}$$
The bracket differs from one by less than any power of $x$, and Lemma 2 supplies the series. $\square$

## Remarks on the meaning

**Where the rise comes from.** Smearing at fixed $\mu$ leaves $\sigma/\lambda$ unchanged up to the exponentially small term, because the average of the linear function $E$ over the symmetric weight $-f'$ is $\mu$. The density does not stay fixed in that case. By equation (2) with $n\propto E_F^{3/2}$, it would rise by the fraction $(\pi^2/8)x^2$. To restore it, $\mu$ must fall by two thirds of that fraction, since $n\propto\mu^{3/2}$ at leading order. This is $(\pi^2/12)x^2$, and $\sigma/\lambda$ falls with $\mu$.

**A second reading.** From $gv=2mE/\pi^2\hbar^3$ and $E=mv^2/2$ one has $1=(\pi^2\hbar^3/m^2)\,g/v$. Inserted into $\sigma/\lambda=A\int f\,dE$, this gives
$$\frac{\sigma}{\lambda}=\frac{2e^2}{3m}\int_0^\infty\frac{g f}{v}\,dE=\frac{2e^2n}{3m}\left\langle\frac1v\right\rangle,$$
with the average taken over all occupied states. At fixed density, heating lowers the mean inverse speed. At a given $\lambda$ a faster electron is scattered sooner.

**The opposite limit.** For $x\gg1$ the gas is classical and $w=e^{\mu/k_BT}\ll1$. The density condition becomes $\frac23E_F^{3/2}=w\int_0^\infty\sqrt E\,e^{-E/k_BT}dE=w\frac{\sqrt\pi}{2}(k_BT)^{3/2}$, so $w=\frac{4}{3\sqrt\pi}x^{-3/2}$. In equation (3) the logarithm tends to $w$, and
$$\frac{\rho_0\lambda(T)}{\rho_0\lambda(0)}\to\frac{1}{xw}=\frac{3\sqrt\pi}{4}\sqrt x.$$
The product then grows as $\sqrt T$, in step with the thermal speed. Between the limits the logarithm must be kept. At $x=0.2$ the first form in (3) gives a rise of 0.03501, as does direct integration of the Boltzmann expression, while $E_F/\mu-1$ is 0.03672.

## Proposition: a mean free path that depends on energy

Replace assumption (c) by $\lambda(E)=\lambda_F(E/E_F)^s$ with $s>-1$, where $\lambda_F$ is the value at the zero-temperature Fermi energy. Then
$$\frac{\rho_0\lambda_F(T)}{\rho_0\lambda_F(0)}=1+(1+s)(1-2s)\frac{\pi^2}{12}x^2+O(x^4).$$

**Proof.** The integrand of Lemma 1 gains the factor $(E/E_F)^s$, so $\sigma/\lambda_F=AE_F^{-s}\int_0^\infty E^{1+s}(-f')\,dE$. The second-order binomial coefficient is $s(1+s)/2$ and the second moment of $h$ is $\pi^2/3$. Hence
$$\frac{\sigma}{\lambda_F}=AE_F\left(\frac{\mu}{E_F}\right)^{1+s}\left[1+s(1+s)\frac{\pi^2}{6}x^2+\dots\right].$$
By Lemma 2, $(\mu/E_F)^{1+s}=1-(1+s)\frac{\pi^2}{12}x^2+\dots$ The two second-order terms add to $(1+s)(2s-1)\frac{\pi^2}{12}x^2$, and inversion reverses the sign. $\square$

The rise is thus tied to the assumption about $\lambda$. For $s=1/2$ the relaxation time is constant and the product stays fixed at every temperature, because $\int_0^\infty E^{3/2}(-f')\,dE=E_F^{3/2}$ is the density condition itself. For $s>1/2$ the product falls: at $s=2$ the leading term is $-9$ times that of the theorem.

When $\lambda$ depends on energy, however, the product no longer gives the size contribution exactly. Replacing $1/\lambda(E)$ by $1/\lambda(E)+C/d$ changes the resistivity, to first order in $C/d$, by
$$\frac{C}{d}\,\frac{\int_0^\infty E\lambda^2(-f')\,dE}{A\left[\int_0^\infty E\lambda(-f')\,dE\right]^2}.$$
For $s=1/2$ the denominator is fixed by the density, while the numerator is proportional to $\int_0^\infty E^2(-f')\,dE\approx\mu^2+\frac{\pi^2}{3}(k_BT)^2$. By Lemma 2 the size contribution then rises by the fraction $\frac{\pi^2}{6}x^2$ at leading order, although $\rho_0\lambda_F$ does not change.

## Worked example

Take $n=85\ \mathrm{nm^{-3}}$, the free-electron mass, $\lambda=40$ nm and $T=300$ K, round values in the regime of copper. Then
$$k_F=(3\pi^2\times85)^{1/3}\ \mathrm{nm^{-1}}=13.60\ \mathrm{nm^{-1}},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=7.049\ \mathrm{eV}.$$
The zero-temperature product is
$$\rho_0\lambda(0)=\frac{3\pi^2\hbar}{e^2k_F^2}=6.574\times10^{-16}\ \Omega\,\mathrm{m^2},$$
or 65.74 µΩ cm nm. With $k_BT=0.02585$ eV,
$$x=\frac{0.02585}{7.049}=3.667\times10^{-3},\qquad \frac{\pi^2}{12}x^2=0.8225\times1.345\times10^{-5}=1.106\times10^{-5}.$$

The relative rise in this example is thus about $10^{-5}$. The next term is $3.4\times10^{-10}$. Direct integration of the Boltzmann expression, with $\mu$ found numerically from the density, gives $1.10617\times10^{-5}$ against $1.10613\times10^{-5}$ from the leading term. Within the rounding of these digits, the difference agrees with the next term.

The chemical potential drops by 78 µeV. The resistivity is $\rho_0=65.74/40=1.644$ µΩ cm, of which smearing supplies $1.8\times10^{-5}$ µΩ cm at this fixed $\lambda$. At 400 K the relative rise is $(400/300)^2$ times larger, $1.97\times10^{-5}$. The leading term would reach one percent at about 9000 K, far above the melting point of copper at ordinary pressure.

In the numerical output, the $x^2$ coefficients for the various $s$ are changes evaluated at $x=0.01$ and divided by $x^2$. They therefore contain a trace of the next order, as in 0.8227 instead of 0.8225. The numerical $x^4$ coefficient was likewise taken at $x=0.02$.

## The model beside real copper

Copper has about 85 atoms per nm³ with one conduction electron each, a room-temperature resistivity near 1.7 µΩ cm and a mean free path of roughly 40 nm, so the parameters are typical. The assumption of fixed density fails on heating, because the metal expands. If every length grows by the fraction $\epsilon$, then $n\propto(1+\epsilon)^{-3}$ and $\rho_0\lambda\propto n^{-2/3}\propto(1+\epsilon)^2$. A rough strain of 0.3 % between 0 and 300 K raises the product by 0.60 %, about 540 times the smearing term. With a rough expansion coefficient of $1.7\times10^{-5}\ \mathrm{K^{-1}}$, heating by $1.106\times10^{-5}/(2\times1.7\times10^{-5}\ \mathrm{K^{-1}})=0.33$ K does as much through expansion as smearing does between 0 and 300 K.

Three further assumptions limit what the number can mean for the real metal.

*Fermi-surface shape.* For a cubic metal with uniform $\lambda$ at $T=0$, replace $v_x^2$ by $v^2/3$ in the conductivity and write $d^3k=dS\,dE/\hbar v$, where $dS$ is an element of a constant-energy surface. The speeds cancel, and
$$\frac{\sigma}{\lambda}=\frac{e^2S}{12\pi^3\hbar},$$
with $S$ the Fermi-surface area. The sphere $S=4\pi k_F^2$ returns the earlier result. Copper's surface touches the zone boundary in eight necks. With a rough neck radius of $0.2k_F$, the missing discs amount to $8\pi(0.2)^2/4\pi=8\,\%$ of the sphere. The rest of the surface is distorted too, so this sets a scale for the offset in $\rho_0\lambda(0)$, not its value or sign.

*Band mass.* The zero-temperature product does not contain $m$, but $E_F\propto1/m$ at fixed $n$, so the thermal term grows as $m^2$. In the parabolic model, a trial mass of 1.3 electron masses raises it to $1.87\times10^{-5}$. In a band whose energy surfaces change shape with energy, the thermal term depends separately on how the surface area and the density of states change with energy. A single mass then does not, in general, fix its size.

*Sharp energies.* The scattering time is $\tau=\lambda/v_F=25.4$ fs, and $\hbar/\tau=25.9$ meV is as large as $k_BT$. The Boltzmann description requires $1/(k_F\lambda)\ll1$, and here this parameter is $1.8\times10^{-3}$. A correction of first order in it, with a coefficient near one, would exceed the smearing term by a factor of about 170. One of second order would be about a third of it. These corrections are not calculated here.

The value $1.1\times10^{-5}$ is therefore a property of the stated model and not a prediction of a measurable shift in copper. When metals are ranked within this model by a zero-temperature $\rho_0\lambda$, the smearing of the Fermi edge can be neglected as long as $\frac{\pi^2}{12}x^2$ is far below the accuracy wanted. The density should be the one at the working temperature if the shift from thermal expansion matters. That shift is about 0.6 % for the rough strain used above, and larger for metals that expand more. For a real metal this correction alone does not secure such accuracy, because the shape of the Fermi surface can matter more. A mean free path that varies with direction also changes the size contribution, which a single $\lambda$ then no longer describes exactly.

## Computed results

```
electron density n = 85.0 nm^-3
mean free path = 40.0 nm
temperature = 300 K
Fermi wave number = 13.602 nm^-1
Fermi speed = 1.5747e+06 m/s
Fermi energy EF = 7.0494 eV
Fermi temperature = 81804 K
kT = 0.025852 eV
x = kT/EF = 3.66728e-03 (no unit)
x squared = 1.34490e-05 (no unit)
pi^2/12 = 0.822467 (no unit)
drop of mu below EF = 77.98 microeV
rho0*lambda at 0 K = 6.5743 1e-16 ohm m^2
same, converted = 65.743 microohm cm nm
rise of rho0*lambda = 7.2723e-21 ohm m^2
relative rise, quadrature = 1.10617e-05 (no unit)
relative rise, leading term = 1.10613e-05 (no unit)
next term at 300 K = 3.426e-10 (no unit)
x^4 coefficient, quadrature = 1.8988 (no unit)
x^4 coefficient, formula = 1.8941 (no unit)
bulk resistivity rho0 = 1.6436 microohm cm
part of rho0 due to smearing = 1.818e-05 microohm cm
relative rise at 400 K = 1.9666e-05 (no unit)
leading term is 1 percent at = 9020 K
fixed mu: density rise = 1.6592e-05 (no unit)
x = 0.2: rise, quadrature = 0.035006 (no unit)
x = 0.2: rise, closed form = 0.035006 (no unit)
x = 0.2: EF/mu - 1 = 0.036725 (no unit)
s = -0.5: x^2 coefficient 0.8228, change at 300 K 1.106 1e-5
s =  0.0: x^2 coefficient 0.8227, change at 300 K 1.106 1e-5
s =  0.5: x^2 coefficient 0.0000, change at 300 K 0.000 1e-5
s =  1.0: x^2 coefficient -1.6445, change at 300 K -2.212 1e-5
s =  2.0: x^2 coefficient -7.3958, change at 300 K -9.954 1e-5
expansion coefficient, rough = 1.7e-05 K^-1
strain 0 to 300 K, rough = 0.3 percent
rise from this expansion = 0.601 percent
expansion rise / smearing rise = 543
heating with equal expansion effect = 0.33 K
trial band mass = 1.3 electron masses
relative rise at trial mass = 1.8695e-05 (no unit)
scattering time = 25.40 fs
collision broadening hbar/tau = 25.91 meV
1/(kF lambda) = 1.838e-03 (no unit)
its square = 3.378e-06 (no unit)
neck radius / kF, rough = 0.2 (no unit)
eight neck discs / sphere area = 8 percent
```
